\section*{Grating equation and zero-order pitch limit in a two-harmonic model}

\subsection*{Statement and conventions}

I take a linear structure of period $p$ along $x$, uniform along $y$, between two lossless half-spaces of real indices $n_1$ (incidence side, $z<0$) and $n_2$ (far side, $z>0$). The mount is planar: the plane of incidence is $xz$. Angles are measured from the $z$ axis, positive towards $+x$, and $0\le\theta<90^\circ$. The time factor is $e^{-i\omega t}$, and $k_0=2\pi/\lambda$ with $\lambda$ the vacuum wavelength.

By Floquet's theorem the field contains the lateral factors $e^{ik_0u_mx}$ with integer $m$ and
\begin{equation}
u_m=n_1\sin\theta+m\frac{\lambda}{p}.
\label{eq:u}
\end{equation}
In half-space $j$ the wave equation gives the scaled normal wavenumber
\begin{equation}
q_{jm}=\sqrt{n_j^2-u_m^2}\quad\text{or}\quad q_{jm}=i\sqrt{u_m^2-n_j^2},
\label{eq:q}
\end{equation}
the first form for $|u_m|\le n_j$, the second for $|u_m|>n_j$. A propagating order has $|u_m|<n_j$, and its angle obeys $n_j\sin\theta_{jm}=u_m$, which is the grating equation. The claim to be shown is that every order with $m\neq0$ is evanescent in both half-spaces if and only if
\begin{equation}
p<p_0=\frac{\lambda}{n_{\max}+n_1\sin\theta},\qquad n_{\max}=\max(n_1,n_2).
\label{eq:limit}
\end{equation}

\subsection*{The model}

I want the fewest harmonics that can show a diffraction order closing. Two suffice: $m=0$ and $m=-1$. The absorber grating of an EUV mask becomes a thin absorbing sheet at $z=0$, and everything below it becomes a uniform half-space. For an electric field $E$ along $y$ and nonmagnetic media,
\begin{equation}
\left[\partial_x^2+\partial_z^2+k_0^2n^2(z)+k_0^2w(x)\delta(z)\right]E=0,
\quad w(x)=ia\left(1+\cos\frac{2\pi x}{p}\right).
\end{equation}
Here $a>0$ is a length, the lateral mean of the sheet's imaginary permittivity times its thickness. With my time factor, $\mathrm{Im}\,w\ge0$ means absorption.

I project this equation on the two harmonics. The matrix elements of $w$ are $ia$ on the diagonal and $ia/2$ off it. The incident wave has unit amplitude, and $r_m$ and $t_m$ are the reflected and transmitted amplitudes. Continuity of $E$ at the sheet gives $r_0=t_0-1$ and $r_{-1}=t_{-1}$. Integrating over $z$ across the sheet gives the jump of the slope,
\begin{equation}
\partial_zE_m(0^+)-\partial_zE_m(0^-)=-k_0^2\sum_{m'}w_{mm'}t_{m'}.
\end{equation}
With $S_m=q_{1m}+q_{2m}$ and $\alpha=k_0a$, the two conditions combine into
\begin{equation}
\begin{pmatrix}S_0+\alpha&\alpha/2\\ \alpha/2&S_{-1}+\alpha\end{pmatrix}
\begin{pmatrix}t_0\\t_{-1}\end{pmatrix}
=\begin{pmatrix}2q_{10}\\0\end{pmatrix}.
\end{equation}

\subsection*{Closed solution}

Inverting the matrix, I get
\begin{equation}
t_0=\frac{2q_{10}(S_{-1}+\alpha)}{D},\quad
t_{-1}=-\frac{\alpha q_{10}}{D},\quad
D=(S_0+\alpha)(S_{-1}+\alpha)-\frac{\alpha^2}{4}.
\label{eq:sol}
\end{equation}
I take $n_1\sin\theta<n_2$, so that the specular order propagates on both sides and $S_0$ is real and positive. Since $\mathrm{Re}\,S_{-1}\ge0$, I have $\mathrm{Re}\,D\ge3\alpha^2/4>0$. The denominator cannot vanish, and $t_{-1}$ is nonzero at every pitch.

The time-averaged flux along $z$ is proportional to $\mathrm{Im}(E^*\partial_zE)$. Relative to the incident flux, order $-1$ carries
\begin{equation}
R_{-1}=\frac{\mathrm{Re}\,q_{1,-1}}{q_{10}}|t_{-1}|^2,\qquad
T_{-1}=\frac{\mathrm{Re}\,q_{2,-1}}{q_{10}}|t_{-1}|^2,
\end{equation}
and the sum of the two is
\begin{equation}
\eta_{-1}=\frac{\alpha^2q_{10}}{|D|^2}\,\mathrm{Re}\left(q_{1,-1}+q_{2,-1}\right).
\label{eq:eta}
\end{equation}
The prefactor is positive. Hence $\eta_{-1}=0$ exactly when $|u_{-1}|\ge n_{\max}$. Because $u_{-1}<n_1\sin\theta<n_{\max}$, this requires $u_{-1}\le-n_{\max}$, that is,
\begin{equation}
\frac{\lambda}{p}-n_1\sin\theta\ge n_{\max}
\quad\Longleftrightarrow\quad p\le p_0.
\end{equation}
At $p=p_0$ the order runs along the surface in the medium of index $n_{\max}$: its normal wavenumber there is zero, so it carries no normal flux but does not decay either. Decay on both sides needs the strict inequality (\ref{eq:limit}).

For the power balance I also need
\begin{equation}
R_0=|t_0-1|^2,\quad T_0=\frac{q_{20}}{q_{10}}|t_0|^2,\quad
A=\frac{\alpha}{q_{10}}\left[|t_0|^2+|t_{-1}|^2+\mathrm{Re}(t_0^*t_{-1})\right],
\end{equation}
where $A$ is the absorbed fraction. Multiplying each row of the matrix equation by $t_m^*$, adding the rows and taking the real part gives $R_0+T_0+R_{-1}+T_{-1}+A=1$.

\subsection*{Numbers}

I set $\lambda=13.5$ nm, $\theta=6^\circ$ and $n_1=1$ (vacuum). For the model I assume $n_2=0.97$ and $a=1$ nm, so $\alpha=0.465$. Order $-1$ then closes in two steps as the pitch shrinks. In the lower medium it closes at
\begin{equation}
\frac{\lambda}{n_2+n_1\sin\theta}=12.56\ \text{nm},
\end{equation}
and in vacuum at $p_0=12.22$ nm. The second value is the zero-order limit, since vacuum has the larger index here.

Besides the mask pitch of 64 nm I evaluate 12.4 nm, between the two closings, and 12 nm, below both.

\begin{center}
\begin{tabular}{ccccccc}
\hline
$p$ (nm) & $u_{-1}$ & $R_{-1}$ & $T_{-1}$ & $R_0$ & $T_0$ & $A$\\
\hline
64 & $-0.1064$ & 0.0063 & 0.0061 & 0.0296 & 0.6649 & 0.2931\\
12.4 & $-0.9842$ & 0.0157 & 0 & 0.0232 & 0.6974 & 0.2637\\
12 & $-1.0205$ & 0 & 0 & 0.0267 & 0.6811 & 0.2922\\
\hline
\end{tabular}
\end{center}

The middle row shows why $n_{\max}$ enters (\ref{eq:limit}): the order has closed below the sheet, yet it still carries power into the vacuum. In the last row the amplitude has not vanished, since $|t_{-1}|=0.279$. What has vanished is the normal flux. The amplitude of this order falls by a factor $e$ over 10.6 nm above the sheet.

\subsection*{Comparison with the general statement}

The full problem has all integers $m$. For any $m\neq0$,
\begin{equation}
|u_m|\ge|m|\frac{\lambda}{p}-n_1\sin\theta\ge\frac{\lambda}{p}-n_1\sin\theta .
\end{equation}
If $p<p_0$, the right-hand side exceeds $n_{\max}$, so every nonspecular order is evanescent on both sides. Conversely, if $p>p_0$, then $-n_{\max}<u_{-1}<n_{\max}$, and order $-1$ is allowed to propagate in the medium of larger index. The two-harmonic model therefore keeps the order that decides the limit, and its $p_0$ agrees with the general one. For negative $\theta$ the deciding order is $+1$, and $\sin\theta$ in (\ref{eq:limit}) is replaced by $|\sin\theta|$.

The general argument uses periodicity and the outer indices. It leaves open how much power an allowed order receives. In the model (\ref{eq:eta}) answers that too: for $\alpha>0$ the allowed order carries power.

At the mask pitch, $p/p_0=5.24$, so the grating is far from being a zero-order structure. Equation (\ref{eq:u}) allows $m=-5$ to $m=4$ in vacuum, 10 orders in all, and the same range in the assumed lower medium. The first table row distributes power between two of them and is a result of the two-harmonic model. The pitch limit itself does not depend on $a$ or on the number of harmonics kept, provided that the deciding order is among them.